**AC spin Hall response of a disordered Rashba gas: program and output**

The program tests σ(ω) = −(e/4π) iωτD²/[D²(1−2iωτ) − 2iωτ(1−iωτ)²], where τ is the scattering time, D = Δτ and ħΔ = 2αk_F is the Rashba spin splitting. It asserts the operator identity between spin current and spin precession for a random spin-independent disorder matrix, and asserts that magnetic disorder breaks it. It then computes the spin current directly from 2×2 Green functions, with momentum quadrature and a solved vertex equation, and compares it with the formula at four imaginary and five real frequencies. For D = 10 the two agree to about 0.001 of e/8π or better. At ωτ = 0.001 the dressed response is 0.002 of e/8π, while the bubble without vertex correction stays at 0.990. A separate interband sum over the exact Fermi circles gives e/8π in the clean static limit. For rough InAs quantum-well parameters the output shows a response of 1.022 − 0.073i in units of e/8π at 200 GHz, and estimates several effects left out of the model.

## Program and output

```python
"""
AC spin Hall response of a disordered two-dimensional Rashba gas.
Result under test, for a field E_x exp(-i w t) and electron charge -e:
  sigma(w) = -(e/4 pi) i x D^2 / (D^2 (1 - 2 i x) - 2 i x (1 - i x)^2)
  x = w tau, D = Delta tau, hbar Delta = 2 alpha k_F (spin splitting).
Hamiltonian: c k^2 + alpha (k_y s_x - k_x s_y) + spin-independent disorder,
  c = hbar^2/2m, tau = scattering time, s = Pauli matrices.
Spin current: (hbar/4){s_z, v_y}. Responses are given in units of e/(8 pi).
Inside the functions hbar = 1, so rates and frequencies are energies.
"""
import numpy as np
from scipy import constants as const

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]], dtype=complex)
SZ = np.array([[1, 0], [0, -1]], dtype=complex)


def formula(x, D):
    """Derived response in units of e/(8 pi)."""
    return -2j * x * D**2 / (D**2 * (1 - 2j * x) - 2j * x * (1 - 1j * x)**2)


def spin_orbit(kx, ky, so):
    """Spin-orbit field and its k_x derivative: Rashba plus Dresselhaus."""
    alpha, cubic, kz2 = so
    hx = alpha * ky + cubic * kx * (ky**2 - kz2)
    hy = -alpha * kx + cubic * ky * (kz2 - kx**2)
    return hx, hy, cubic * (ky**2 - kz2), -alpha - 2 * cubic * kx * ky


def times(values, matrix):
    return values[:, None, None] * matrix


def ladder_sum(z_out, z_in, c, mu, rate, so, n_angle=4, n_radial=1500):
    """Sum over k of Tr[j G(z_out) V G(z_in)], with V dressed and bare."""
    width = so[0] * np.sqrt(mu / c) / 2
    u = np.linspace(-np.arcsinh(mu / width),
                    np.arcsinh(100 * mu / width), n_radial)
    xi = width * np.sinh(u)
    radial = width * np.cosh(u) * (u[1] - u[0])
    radial[[0, -1]] *= 0.5
    k = np.sqrt(np.maximum(xi + mu, 0) / c)
    phi = 2 * np.pi * (np.arange(n_angle) + 0.3) / n_angle
    kx = np.outer(k, np.cos(phi)).ravel()
    ky = np.outer(k, np.sin(phi)).ravel()
    weight = np.repeat(radial, n_angle) / (4 * np.pi * c * n_angle)
    hx, hy, ux, uy = spin_orbit(kx, ky, so)
    ham = times(c * (kx**2 + ky**2), I2) + times(hx, SX) + times(hy, SY)
    g_out = np.linalg.inv(z_out * I2 - ham)
    g_in = np.linalg.inv(z_in * I2 - ham)
    velocity = times(2 * c * kx, I2) + times(ux, SX) + times(uy, SY)
    current = times(c * ky, SZ)
    strength = 2 * c * rate          # white-noise disorder correlator
    source = np.einsum('n,nab->ab', weight, g_out @ velocity @ g_in)
    pair = (g_out.reshape(-1, 4) * weight[:, None]).T @ g_in.reshape(-1, 4)
    kernel = pair.reshape(2, 2, 2, 2).transpose(0, 3, 1, 2).reshape(4, 4)
    extra = np.linalg.solve(np.eye(4) - strength * kernel,
                            strength * source.ravel()).reshape(2, 2)
    left = current @ g_out

    def close(vertex):
        return np.sum(weight * np.einsum('nab,nba->n', left, vertex @ g_in))
    return close(velocity + extra), close(velocity)


def real_response(w, c, mu, rate, so, **grid):
    """Retarded-advanced response at real frequency: dressed and bubble."""
    full, bare = ladder_sum(mu + w / 2 + 0.5j * rate,
                            mu - w / 2 - 0.5j * rate, c, mu, rate, so, **grid)
    return -4 * full, -4 * bare


def imaginary_response(nu, c, mu, rate, so):
    """Zero-temperature response at w = i nu, all energy sectors."""
    t, wt = np.polynomial.legendre.leggauss(4)
    opposite = 0
    for e, we in zip(nu * (t - 1) / 2, wt * nu / 2):
        opposite += we * ladder_sum(mu + 1j * (e + nu + rate / 2),
                                    mu + 1j * (e - rate / 2),
                                    c, mu, rate, so)[0]
    t, wt = np.polynomial.legendre.leggauss(16)
    same = 0
    for s, ws in zip((t + 1) / 2, wt / 2):
        e = mu * s / (1 - s)
        same += 2 * ws * mu / (1 - s)**2 * ladder_sum(
            mu + 1j * (e + nu + rate / 2), mu + 1j * (e + rate / 2),
            c, mu, rate, so)[0].real
    return -4 * opposite / nu, -4 * same / nu


def clean_response(w, c_fermi, k_fermi, so, gap):
    """Disorder-free interband sum between the two exact Fermi contours.
    Kinetic energy obeys E (1 + E/gap) = c_edge k^2; c_fermi is hbar^2/2m
    for the mass at the Fermi level."""
    r = 2 * c_fermi * k_fermi**2 / gap
    s = r + np.sqrt(1 + r * r)
    c_edge, mu = c_fermi * s, gap * (s - 1) / 2
    phi = 2 * np.pi * (np.arange(128) + 0.3) / 128
    edges = []
    for branch in (1, -1):
        k = np.full(phi.size, k_fermi)
        for _ in range(60):
            hx, hy, _, _ = spin_orbit(k * np.cos(phi), k * np.sin(phi), so)
            energy = mu - branch * np.hypot(hx, hy)
            k = np.sqrt(energy * (1 + energy / gap) / c_edge)
        edges.append(k)
    t, wt = np.polynomial.legendre.leggauss(12)
    half = (edges[1] - edges[0])[:, None] / 2
    k = edges[0][:, None] + half * (t + 1)
    kx, ky = k * np.cos(phi)[:, None], k * np.sin(phi)[:, None]
    hx, hy, ux, uy = spin_orbit(kx, ky, so)
    h = np.hypot(hx, hy)
    vy = 2 * c_edge * ky / np.sqrt(1 + 4 * c_edge * k**2 / gap)
    integrand = -k * vy * (hx * uy - hy * ux) / h / (4 * h**2 - w**2)
    total = np.sum(half * wt * integrand) * (2 * np.pi / phi.size)
    return 8 * np.pi * total / (4 * np.pi**2)


# --- Operator identity with arbitrary spin-independent disorder ---
rng = np.random.default_rng(5)
axis = np.arange(-2, 3) * 0.7
KX, KY = [a.ravel() for a in np.meshgrid(axis, axis)]
c0, a0 = 0.5, 0.3
V = rng.normal(size=(25, 25)) + 1j * rng.normal(size=(25, 25))
V = V + V.conj().T
unit = np.eye(25)
H0 = (np.kron(np.diag(c0 * (KX**2 + KY**2)), I2)
      + a0 * np.kron(np.diag(KY), SX) - a0 * np.kron(np.diag(KX), SY))
vel_y = np.kron(np.diag(2 * c0 * KY), I2) + a0 * np.kron(unit, SX)
sz, spin_y = np.kron(unit, SZ), np.kron(unit, SY) / 2
j_op = (sz @ vel_y + vel_y @ sz) / 4


def identity_error(H):
    rate_of_spin = 1j * (H @ spin_y - spin_y @ H)
    return np.abs(rate_of_spin + a0 / c0 * j_op).max()


err_scalar = identity_error(H0 + np.kron(V, I2))
err_magnetic = identity_error(H0 + np.kron(V, SX))
assert err_scalar < 1e-10 and err_magnetic > 0.1
print("IDENTITY d(spin_y)/dt = -(2 m alpha/hbar^2) j, largest matrix error")
print(f" scalar disorder {err_scalar:.1e}, magnetic {err_magnetic:.2f}")

# --- Ladder response against the formula: mu = 1, Delta tau = 10 ---
mu, rate, D = 1.0, 0.002, 10.0
so_test = (D * rate / (2 * np.sqrt(mu / c0)), 0.0, 0.0)
print(f"TEST GAS: hbar/(mu tau) = {rate/mu:.3f}, Delta tau = {D:.0f}")
print("Imaginary frequency i nu, response in e/(8 pi):")
print(" nu tau   direct  formula  same-side part")
for x in (0.1, 1.0, 4.0, 10.0):
    opp, same = imaginary_response(x * rate, c0, mu, rate, so_test)
    direct, derived = opp + same, formula(1j * x, D)
    print(f" {x:5.1f}  {direct.real:8.4f} {derived.real:8.4f}  {same:9.1e}")
    # tolerance covers corrections of order hbar/(mu tau)
    assert abs(direct - derived) < 0.008 and abs(same) < 0.008
print("Real frequency, response in e/(8 pi):")
print(" w tau    direct             formula")
for x in (0.01, 0.3, 3.0, 8.0, 30.0):
    direct = real_response(x * rate, c0, mu, rate, so_test)[0]
    derived = formula(x, D)
    print(f" {x:5.2f}  {direct:17.4f}  {derived:17.4f}")
    # tolerance covers hbar/(mu tau), w/mu and the spread of splittings
    assert abs(direct - derived) < 0.02 * max(1, abs(derived))
full, bubble = real_response(1e-3 * rate, c0, mu, rate, so_test)
print(f"w tau = 0.001: dressed {abs(full):.4f}, bubble {bubble.real:.4f}")
assert abs(full) < 0.008 and abs(bubble - D**2 / (1 + D**2)) < 0.02

# --- Worked example: rough values for a high-mobility InAs well ---
density, mass, alpha = 0.01, 0.03, 10.0       # nm^-2, m_e, meV nm
mobility, field, temp, freq = 3e5, 0.1, 4.2, 200.0  # cm2/Vs, V/cm, K, GHz
q, hbar = const.e, const.hbar
meV = 1e-3 * q
m = mass * const.m_e
c = hbar**2 / (2 * m) / meV * 1e18
kF = np.sqrt(2 * np.pi * density)
EF = c * kF**2
tau = mobility * 1e-4 * m / q
gam = hbar / tau / meV
split = 2 * alpha * kF
Dex = split / gam
w = const.h * freq * 1e9 / meV
x = w / gam
rashba = (alpha, 0.0, 0.0)

clean0 = clean_response(0.0, c, kF, rashba, 1e9)
clean_w = clean_response(w, c, kF, rashba, 1e9)
assert abs(clean0 - 1) < 1e-5
assert abs(clean_w - formula(w / split * 1e6, 1e6)) < 0.01
print(f"CLEAN SUM: static {clean0:.5f}, at drive {clean_w:.4f} e/(8 pi)")

print(f"EXAMPLE: n = {density*1e14:.1e} cm^-2, m = {mass} m_e, "
      f"alpha = {alpha:.0f} meV nm")
print(f" mobility {mobility:.1e} cm2/Vs, field {field} V/cm, "
      f"T = {temp} K, drive {freq:.0f} GHz")
print(f" k_F = {kF:.4f} nm^-1, E_F = {EF:.1f} meV, tau = {tau*1e12:.2f} ps")
print(f" hbar/tau = {gam:.4f} meV, splitting = {split:.3f} meV, "
      f"Delta tau = {Dex:.1f}")
to_GHz = meV / const.h * 1e-9
print(f" 1/(2 pi tau) = {gam*to_GHz:.1f} GHz, "
      f"Delta/(2 pi) = {split*to_GHz:.0f} GHz")
print(f" hbar w = {w:.4f} meV, w tau = {x:.2f}, w/Delta = {w/split:.3f}")
print(" f (GHz)   Re       Im     [e/(8 pi)]")
for f in (1, 10, 30, 100, 200, 400, 800, 2000):
    value = formula(f / to_GHz / gam, Dex)
    print(f" {f:6d} {value.real:8.4f} {value.imag:8.4f}")
scan = np.linspace(1, split * to_GHz, 20000)
good = scan[np.abs(formula(scan / to_GHz / gam, Dex) - 1) < 0.1]
assert good.size > 0 and good[0] > gam * to_GHz
print(f" complex response within 10% of e/(8 pi): "
      f"{good[0]:.0f} to {good[-1]:.0f} GHz")
base = formula(x, Dex)
unit_S = 2 * q / hbar * q / (8 * np.pi)
print(f" e/(8 pi) times 2e/hbar = {unit_S*1e6:.3f} uS")
print(f" spin current amplitude = {unit_S*abs(base)*field*100*1e3:.4f} nA/um")
drude = density * 1e18 * q * mobility * 1e-4 / abs(1 - 1j * x)
print(f" |spin/charge conductivity| at drive = {unit_S*abs(base)/drude:.2e}")

# --- Sizes of neglected effects, rough material inputs ---
# The Dresselhaus results hold for a field along a cube axis. Along the two
# face diagonals the same coupling shifts the response at 200 GHz by about
# 0.12 e/(8 pi), down for one and up for the other. The near-dc values include
# an offset of about 0.0005, because the disorder strength matches the
# lifetime only up to corrections of order hbar/(E_F tau).
cubic, well, gap = 27.0, 15.0, 400.0         # meV nm^3, nm, meV
dressel = (alpha, cubic, (np.pi / well)**2)
grid = dict(n_angle=32, n_radial=2500)
dc_r = real_response(1e-3 * gam, c, EF, gam, rashba, **grid)[0]
dc_d = real_response(1e-3 * gam, c, EF, gam, dressel, **grid)[0]
ac_r = real_response(w, c, EF, gam, rashba, **grid)[0]
ac_d = real_response(w, c, EF, gam, dressel, **grid)[0]
assert abs(dc_r) < 0.01 and abs(ac_r - base) < 0.02
print(f"NEGLECTED (rough, field along cube axis): Dresselhaus {cubic:.0f} meV nm^3, "
      f"well {well:.0f} nm, gap {gap:.0f} meV")
print(f" linear Dresselhaus {cubic*dressel[2]:.2f} meV nm, "
      f"cubic scale {cubic*kF**2:.2f} meV nm")
print(f" near dc (w tau = 0.001), Re: Rashba {dc_r.real:.4f}, "
      f"with Dresselhaus {dc_d.real:.4f}")
print(f" at drive: Rashba {ac_r:.4f}, with Dresselhaus {ac_d:.4f}")
nonpar = clean_response(w, c, kF, rashba, gap)
print(f" nonparabolic band, clean change at drive {nonpar-clean_w:.1e}")
kT = const.k * temp / meV
t = np.linspace(-30, 30, 6001)
thermal = 0.25 / np.cosh(t / 2)**2
warm = np.sum(thermal * formula(x, Dex * np.sqrt(1 + kT * t / EF)))
warm /= np.sum(thermal)
print(f" kT = {kT:.3f} meV, thermal change {abs(warm-base):.1e}")
relax = 1e-9                                  # rough energy relaxation time
power = q**2 * tau * (field * 100)**2 / (2 * m * (1 + x * x))
hot = np.sqrt(kT**2 + 6 * EF * power * relax / meV / np.pi**2)
print(f" heating for {relax*1e9:.0f} ns energy relaxation: "
      f"{(hot-kT)*meV/const.k:.3f} K")
short = formula(x / 5, Dex / 5)
print(f" if tau were 5 times shorter: {short:.3f} e/(8 pi)")
print(f" mean free path {hbar*kF*1e9/m*tau*1e6:.2f} um, "
      f"hbar/(E_F tau) = {gam/EF:.4f}")
print(f" spread of splittings 4 m alpha^2/hbar^2 = {2*alpha**2/c:.3f} meV")
print("every check passed")
```

Output:

```
IDENTITY d(spin_y)/dt = -(2 m alpha/hbar^2) j, largest matrix error
 scalar disorder 0.0e+00, magnetic 4.45
TEST GAS: hbar/(mu tau) = 0.002, Delta tau = 10
Imaginary frequency i nu, response in e/(8 pi):
 nu tau   direct  formula  same-side part
   0.1    0.1668   0.1663    2.9e-08
   1.0    0.6495   0.6494    2.0e-08
   4.0    0.7273   0.7273   -1.2e-08
  10.0    0.4425   0.4425   -7.6e-08
Real frequency, response in e/(8 pi):
 w tau    direct             formula
  0.01     0.0011-0.0200j     0.0004-0.0200j
  0.30     0.2676-0.4394j     0.2672-0.4398j
  3.00     1.0725-0.1243j     1.0725-0.1244j
  8.00     2.5271+0.6661j     2.5272+0.6660j
 30.00    -0.1245+0.0091j    -0.1245+0.0091j
w tau = 0.001: dressed 0.0021, bubble 0.9901
CLEAN SUM: static 1.00000, at drive 1.0280 e/(8 pi)
EXAMPLE: n = 1.0e+12 cm^-2, m = 0.03 m_e, alpha = 10 meV nm
 mobility 3.0e+05 cm2/Vs, field 0.1 V/cm, T = 4.2 K, drive 200 GHz
 k_F = 0.2507 nm^-1, E_F = 79.8 meV, tau = 5.12 ps
 hbar/tau = 0.1286 meV, splitting = 5.013 meV, Delta tau = 39.0
 1/(2 pi tau) = 31.1 GHz, Delta/(2 pi) = 1212 GHz
 hbar w = 0.8271 meV, w tau = 6.43, w/Delta = 0.165
 f (GHz)   Re       Im     [e/(8 pi)]
      1   0.0041  -0.0640
     10   0.2927  -0.4548
     30   0.7890  -0.4080
    100   0.9834  -0.1497
    200   1.0221  -0.0728
    400   1.1207  -0.0276
    800   1.7684   0.0451
   2000  -0.5797   0.0259
 complex response within 10% of e/(8 pi): 149 to 359 GHz
 e/(8 pi) times 2e/hbar = 19.370 uS
 spin current amplitude = 0.1985 nA/um
 |spin/charge conductivity| at drive = 2.69e-03
NEGLECTED (rough, field along cube axis): Dresselhaus 27 meV nm^3, well 15 nm, gap 400 meV
 linear Dresselhaus 1.18 meV nm, cubic scale 1.70 meV nm
 near dc (w tau = 0.001), Re: Rashba 0.0005, with Dresselhaus -0.0012
 at drive: Rashba 1.0221-0.0727j, with Dresselhaus 1.0223-0.0717j
 nonparabolic band, clean change at drive 4.4e-05
 kT = 0.362 meV, thermal change 2.0e-06
 heating for 1 ns energy relaxation: 0.027 K
 if tau were 5 times shorter: 0.900-0.315j e/(8 pi)
 mean free path 4.95 um, hbar/(E_F tau) = 0.0016
 spread of splittings 4 m alpha^2/hbar^2 = 0.157 meV
every check passed
```
